# Squeezing water from under a 300 mm wafer: verification in Python

```python
# Result under test: a flat disc of radius R pressed by mean pressure P through
# a liquid of viscosity mu onto a smooth impermeable plane reaches gap h from
# gap h0 in t = 3 mu R^2/(4 P) * (1/h^2 - 1/h0^2).
# V is the approach speed, rho the liquid density, p the pressure above ambient.
# All calculations use SI units; printed values carry their own units.
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

R, P, mu, rho, h_end = 0.150, 20e3, 1.0e-3, 1000.0, 10e-6


def squeeze_time(h, h0=np.inf, viscosity=mu, radius=R):
    return 3 * viscosity * radius**2 / (4 * P) * (1 / h**2 - 1 / h0**2)


def approach_speed(h):
    return 2 * P * h**3 / (3 * mu * R**2)


# Full Stokes equations, continuity and wall conditions, checked symbolically.
r, z, H, W, m, a = sp.symbols("r z H W m a", positive=True)
u = 3 * W * r * z * (H - z) / H**3
w = -W * z**2 * (3 * H - 2 * z) / H**3
p = 3 * m * W * (a**2 - r**2) / H**3 - 6 * m * W * z * (H - z) / H**3
continuity = sp.diff(r * u, r) / r + sp.diff(w, z)
radial = m * (sp.diff(r * sp.diff(u, r), r) / r - u / r**2
              + sp.diff(u, z, 2)) - sp.diff(p, r)
axial = m * (sp.diff(r * sp.diff(w, r), r) / r
             + sp.diff(w, z, 2)) - sp.diff(p, z)
assert all(sp.simplify(e) == 0 for e in (continuity, radial, axial))
assert u.subs(z, 0) == 0 and u.subs(z, H) == 0
assert w.subs(z, 0) == 0 and sp.simplify(w.subs(z, H) + W) == 0


# Finite volumes: power=1 is a disc, power=0 is half of a long strip.
def film_pressure(length, power, gap, extra=None, cells=500):
    faces = np.linspace(0, length, cells + 1)
    dx = length / cells
    local_gap = gap + (0 if extra is None else extra(faces / length))
    conductance = faces**power * local_gap**3 / (12 * mu * dx)
    conductance[0] = 0
    conductance[-1] *= 2
    volume = np.diff(faces**(power + 1)) / (power + 1)
    bands = np.zeros((3, cells))
    bands[0, 1:] = -conductance[1:-1]
    bands[1] = conductance[:-1] + conductance[1:]
    bands[2, :-1] = -conductance[1:-1]
    pressure = solve_banded((1, 1), bands, volume)  # for unit approach speed
    return np.sum(pressure * volume) / np.sum(volume), pressure[0]


nodes, weights = np.polynomial.legendre.leggauss(40)


def numerical_time(length, power, start, extra=None):
    span = np.log(start / h_end)
    gaps = h_end * np.exp(span * (nodes + 1) / 2)
    inverse_speed = [film_pressure(length, power, g, extra)[0] / P for g in gaps]
    return span / 2 * np.sum(weights * gaps * np.array(inverse_speed))


t_limit = squeeze_time(h_end)
v_end = approach_speed(h_end)
start = 1e-3
t_numeric = numerical_time(R, 1, start)
assert abs(t_numeric / squeeze_time(h_end, start) - 1) < 1e-4
mean_unit, centre_unit = film_pressure(R, 1, h_end)
assert abs(P / mean_unit / v_end - 1) < 1e-4
assert abs(centre_unit / mean_unit - 2) < 1e-4
last_share = numerical_time(R, 1, 2 * h_end) / t_limit
assert abs(last_share - 0.75) < 1e-4

# A long land between grooves, open on both sides.
land = 2e-3
t_land = mu * land**2 / (2 * P * h_end**2)
assert abs(numerical_time(land / 2, 0, start)
           / (t_land * (1 - (h_end / start)**2)) - 1) < 1e-4

# Free-edge plate under film pressure minus uniform backing pressure.
poisson = 0.30


def plate_shape(x):
    return x**4 / 64 - x**6 / 288 - (2 + poisson) * x**2 / (48 * (1 + poisson))


def bending_stiffness(modulus, thickness):
    return modulus * thickness**3 / (12 * (1 - poisson**2))


powers = np.array([2, 4, 6, 8])
x_nodes, x_weights = (nodes + 1) / 2, weights / 2
basis = x_nodes[:, None]**powers
curve_r = powers * (powers - 1) * x_nodes[:, None]**(powers - 2)
curve_t = powers * x_nodes[:, None]**(powers - 2)
measure = (x_weights * x_nodes)[:, None]
both = curve_r + curve_t
energy = both.T @ (measure * both) - (1 - poisson) * (
    curve_r.T @ (measure * curve_t) + curve_t.T @ (measure * curve_r))
work = basis.T @ (x_weights * x_nodes * (1 - 2 * x_nodes**2))
ritz = np.linalg.solve(energy, work)
assert np.allclose(basis @ ritz, plate_shape(x_nodes), atol=1e-9)
wafer_thickness, wafer_modulus = 0.775e-3, 150e9
plate_thickness, plate_modulus = 30e-3, 200e9
bend_factor = -plate_shape(1.0) * P * R**4
wafer_bow = bend_factor / bending_stiffness(wafer_modulus, wafer_thickness)
plate_bow = bend_factor / bending_stiffness(plate_modulus, plate_thickness)
assert wafer_bow > 100 * h_end and plate_bow < 0.1 * h_end

# Small dish from a hard pad and the stiff backing plate; h_end is the rim gap.
pad_thickness, pad_modulus = 2e-3, 300e6
soft_thickness, soft_modulus = 1.3e-3, 5e6
pad_dent = 2 * P * pad_thickness / pad_modulus
soft_dent = 2 * P * soft_thickness / soft_modulus


def dish(x):
    plate = P * R**4 / bending_stiffness(plate_modulus, plate_thickness)
    return pad_dent * (1 - x**2) + plate * (plate_shape(x) - plate_shape(1.0))


def dished_time(rim_gap):
    # The dimensionless gap keeps the quadrature well scaled.
    integral = quad(lambda s: s / (1 + dish(np.sqrt(s)) / rim_gap)**2, 0, 1)[0]
    return 3 * mu * R**2 / (2 * P * rim_gap**2) * integral


t_dished = dished_time(h_end)
t_dished_finite = t_dished - dished_time(start)
assert abs(numerical_time(R, 1, start, dish) / t_dished_finite - 1) < 1e-4
assert squeeze_time(h_end + dish(0.0)) < t_dished < t_limit

# Sliding disc: find the tilt that carries P, then solve the tilted film in 2D.
slide_speed = 1.0
tilt = 4 * R * v_end / slide_speed  # height difference across the diameter
radii, radial_weights = (nodes + 1) / 2, weights / 2
angles = 2 * np.pi * np.arange(40) / 40
x = np.outer(radii, np.cos(angles)).ravel()
y = np.outer(radii, np.sin(angles)).ravel()
area = np.repeat(radial_weights * radii * 2 * np.pi / 40, 40)
phi, phi_x, phi_y = [], [], []
for i in range(4):
    for j in (0, 2):
        q = 1 - x**2 - y**2
        dx_power = i * x**max(i - 1, 0)
        dy_power = j * y**max(j - 1, 0)
        phi.append(q * x**i * y**j)
        phi_x.append((-2 * x * x**i + q * dx_power) * y**j)
        phi_y.append((-2 * y * y**j + q * dy_power) * x**i)
phi, phi_x, phi_y = map(np.array, (phi, phi_x, phi_y))
tilted_gap = h_end + tilt * x / 2
film_weight = area * tilted_gap**3 / R**2
matrix = (phi_x * film_weight) @ phi_x.T + (phi_y * film_weight) @ phi_y.T
source = 6 * mu * slide_speed * tilt / (2 * R) * (phi @ area)
slide_pressure = np.linalg.solve(matrix, source) @ (phi @ area) / np.pi
assert abs(slide_pressure / P - 1) < 0.01  # remaining error is second order in tilt

# Depth-averaged inertia, parabolic profile, and carrier mass per wafer area.
carrier_mass = 10.0
mass_per_area = carrier_mass / (np.pi * R**2)


def inertial_run(initial_gap):
    def motion(time, state):
        gap, speed = state
        drag = 3 * mu * R**2 * speed / (2 * gap**3)
        convection = 3 * 1.2 * rho * R**2 * speed**2 / (16 * gap**2)
        inertia = mass_per_area + rho * R**2 / (8 * gap)
        return [-speed, (P - drag - convection) / inertia]

    def reached(time, state):
        return state[0] - h_end
    reached.terminal = True
    reached.direction = -1
    run = solve_ivp(motion, (0, 20), [initial_gap, 0.0], method="Radau",
                    events=reached, rtol=1e-7, atol=[1e-12, 1e-12])
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0], np.max(run.y[1]) * R * rho / (2 * mu)


t_inertia_1, edge_re_1 = inertial_run(1e-3)
t_inertia_5, edge_re_5 = inertial_run(5e-3)
assert abs(t_inertia_1 / t_limit - 1) < 0.02
assert abs(t_inertia_5 / t_limit - 1) < 0.03
assert t_inertia_5 > t_inertia_1
gap_re_end = rho * h_end * v_end / mu
gap_cross = (3 * mu**2 * R**2 / (2 * P * rho))**0.25
warm_viscosity, ring_radius = 0.55e-3, 0.175

print(f"Wafer radius: {R*1e3:.0f} mm")
print(f"Mean pressure: {P/1e3:.0f} kPa")
print(f"Water viscosity, rough: {mu*1e3:.2f} mPa s")
print(f"Water density, rough: {rho:.0f} kg/m3")
print(f"Final gap: {h_end*1e6:.0f} um")
print(f"Total load: {P*np.pi*R**2:.1f} N")
print(f"Squeeze time, thick-start limit: {t_limit:.4f} s")
print(f"Same time: {t_limit/60:.4f} min")
print(f"Final approach speed: {v_end*1e6:.4f} um/s")
print(f"Centre pressure: {2*P/1e3:.1f} kPa")
for gap in (20e-6, 100e-6, 1e-3):
    print(f"Time from {gap*1e6:.0f} um: {squeeze_time(h_end, gap):.4f} s")
print(f"Finite-volume time from 1000 um: {t_numeric:.4f} s")
print(f"Share of last halving: {100*last_share:.2f} %")
print(f"Final gap Reynolds number: {gap_re_end:.2e} (no unit)")
print(f"Gap where that number is one: {gap_cross*1e6:.1f} um")
print(f"Carrier mass, rough: {carrier_mass:.0f} kg")
print(f"Time with inertia from 1 mm: {t_inertia_1:.4f} s")
print(f"Time with inertia from 5 mm: {t_inertia_5:.4f} s")
print(f"Peak edge Reynolds number from 1 mm: {edge_re_1:.0f} (no unit)")
print(f"Peak edge Reynolds number from 5 mm: {edge_re_5:.0f} (no unit)")
print(f"Wafer thickness, rough: {wafer_thickness*1e3:.3f} mm")
print(f"Wafer modulus, rough: {wafer_modulus/1e9:.0f} GPa")
print(f"Plate Poisson ratio, rough: {poisson:.2f} (no unit)")
print(f"Unsupported wafer bow, linear: {wafer_bow*1e3:.1f} mm")
print(f"Backing plate thickness: {plate_thickness*1e3:.0f} mm")
print(f"Backing plate modulus, rough: {plate_modulus/1e9:.0f} GPa")
print(f"Backing plate bow: {plate_bow*1e6:.3f} um")
print(f"Hard pad thickness, rough: {pad_thickness*1e3:.1f} mm")
print(f"Hard pad modulus, rough: {pad_modulus/1e6:.0f} MPa")
print(f"Hard pad centre dent: {pad_dent*1e6:.3f} um")
print(f"Time with pad and plate dish: {t_dished:.4f} s")
print(f"Change due to dish: {100*(t_dished/t_limit-1):.2f} %")
print(f"Soft underlayer thickness, rough: {soft_thickness*1e3:.1f} mm")
print(f"Soft underlayer modulus, rough: {soft_modulus/1e6:.0f} MPa")
print(f"Soft underlayer centre dent: {soft_dent*1e6:.1f} um")
print(f"Sliding speed, rough: {slide_speed:.1f} m/s")
print(f"Tilt across wafer that carries load: {tilt*1e6:.3f} um")
print(f"Pressure from 2D tilted film: {slide_pressure/1e3:.3f} kPa")
print(f"Land width between grooves, rough: {land*1e3:.1f} mm")
print(f"Drainage time of one land: {t_land*1e3:.3f} ms")
print(f"Warm water viscosity, rough: {warm_viscosity*1e3:.2f} mPa s")
print(f"Time in warm water: {squeeze_time(h_end, viscosity=warm_viscosity):.3f} s")
print(f"Outer radius with flush ring: {ring_radius*1e3:.0f} mm")
print(f"Time with flush ring: {squeeze_time(h_end, radius=ring_radius):.3f} s")
print("tests ok")
```

Output:

```
Wafer radius: 150 mm
Mean pressure: 20 kPa
Water viscosity, rough: 1.00 mPa s
Water density, rough: 1000 kg/m3
Final gap: 10 um
Total load: 1413.7 N
Squeeze time, thick-start limit: 8.4375 s
Same time: 0.1406 min
Final approach speed: 0.5926 um/s
Centre pressure: 40.0 kPa
Time from 20 um: 6.3281 s
Time from 100 um: 8.3531 s
Time from 1000 um: 8.4367 s
Finite-volume time from 1000 um: 8.4367 s
Share of last halving: 75.00 %
Final gap Reynolds number: 5.93e-06 (no unit)
Gap where that number is one: 202.7 um
Carrier mass, rough: 10 kg
Time with inertia from 1 mm: 8.4478 s
Time with inertia from 5 mm: 8.4650 s
Peak edge Reynolds number from 1 mm: 3044 (no unit)
Peak edge Reynolds number from 5 mm: 15619 (no unit)
Wafer thickness, rough: 0.775 mm
Wafer modulus, rough: 150 GPa
Plate Poisson ratio, rough: 0.30 (no unit)
Unsupported wafer bow, linear: 39.1 mm
Backing plate thickness: 30 mm
Backing plate modulus, rough: 200 GPa
Backing plate bow: 0.506 um
Hard pad thickness, rough: 2.0 mm
Hard pad modulus, rough: 300 MPa
Hard pad centre dent: 0.267 um
Time with pad and plate dish: 8.0798 s
Change due to dish: -4.24 %
Soft underlayer thickness, rough: 1.3 mm
Soft underlayer modulus, rough: 5 MPa
Soft underlayer centre dent: 10.4 um
Sliding speed, rough: 1.0 m/s
Tilt across wafer that carries load: 0.356 um
Pressure from 2D tilted film: 20.004 kPa
Land width between grooves, rough: 2.0 mm
Drainage time of one land: 1.000 ms
Warm water viscosity, rough: 0.55 mPa s
Time in warm water: 4.641 s
Outer radius with flush ring: 175 mm
Time with flush ring: 11.484 s
tests ok
```
